The Disc Holding Half the Charge Induced on a Planar Metal

**Problem**

A point charge q is held at rest at a distance d from the flat face of a large, grounded metal. The metal is a perfect conductor, its face is treated as an infinite plane, and the space outside it is filled by a uniform, isotropic dielectric of permittivity ε = ε_r ε₀ (ε_r = 1 for vacuum). The charge draws charge of opposite sign to the face, most densely at the point nearest to it. Draw a disc on the face, centred on that point.

(a) Estimate by scaling the radius R of the disc that holds half of the total induced charge.

(b) Find R exactly.

(c) Apply the result to an ionised donor, of charge +e, 5 nm from the metal of a Schottky contact on Ga2O3, and judge which features of a real contact would change the answer most.

The metal occupies z < 0, the charge sits at z = d on the z axis, and ρ is the distance from that axis. "Induced charge" means the free charge on the metal, with surface density σ(ρ). For definiteness q > 0, so that σ is negative.

**Estimate by scaling**

Outside the metal the potential V obeys ε∇²V = −(charge density), with V = 0 on the face, and the induced density is σ = −ε ∂V/∂z. These equations fix the product εV without reference to ε, so σ does not depend on ε. It is also proportional to q, so q cancels from any fraction of the charge. The one length left is d, and therefore

R = C d,

where C is a pure number.

To estimate C we need the density at the centre of the disc. Since ε does not matter, take vacuum. The bare charge produces at the foot of the perpendicular a field of size q/(4πε₀d²), directed into the metal. Just inside the metal the total field is zero, so there the surface charge must produce a field of the same size directed outwards. A plane sheet of charge has normal fields that are equal and opposite on its two sides. Just outside, the sheet therefore adds to the bare field instead of cancelling it, and the total is q/(2πε₀d²), directed into the metal. Gauss's law then gives the central density

σ(0) = −q/(2πd²).

Every field line that leaves q ends on the metal, so the total induced charge is −q; the exact solution below confirms this. Now pretend that the density keeps its central value over the whole disc. Half the charge is collected when

πR² · q/(2πd²) = q/2,

that is, R²/(2d²) = 1/2, or R = d. The estimate is C ≈ 1. Since the true density falls away from the centre, a larger disc is needed, and the estimate errs on the low side.

**Exact solution**

*The potential.* Replace the metal by an image charge −q at z = −d. For z ≥ 0 take

V = (q/4πε) { 1/√[ρ² + (z−d)²] − 1/√[ρ² + (z+d)²] }.

On z = 0 the two roots are equal, so V = 0 there. In z > 0 the one source is the given charge, because the image lies outside that region. V also vanishes far away. No other potential has these properties: the difference of two such potentials would have no sources in z > 0 and would vanish on the whole boundary. A source-free potential has no maximum or minimum inside its region, so the difference is zero.

*The density.* The derivative of the first term in the braces is

∂/∂z [ρ² + (z−d)²]^(−1/2) = −(z−d)/[ρ² + (z−d)²]^(3/2),

which at z = 0 equals +d/(ρ²+d²)^(3/2). The second term, with its minus sign, gives

+(z+d)/[ρ² + (z+d)²]^(3/2),

which at z = 0 is again +d/(ρ²+d²)^(3/2). The two add:

∂V/∂z at z = 0 is (q/4πε) · 2d/(ρ²+d²)^(3/2).

The field vanishes inside the metal, so Gauss's law gives σ = εE_z = −ε ∂V/∂z just outside:

σ(ρ) = −q d / [2π (ρ²+d²)^(3/2)].

At ρ = 0 this is −q/(2πd²), as found above.

*The charge in a disc.* A ring of radius ρ and width dρ has area 2πρ dρ. Hence

Q(R) = ∫₀ᴿ σ 2πρ dρ = −q d ∫₀ᴿ ρ dρ/(ρ²+d²)^(3/2).

Put u = ρ² + d², so that ρ dρ = du/2. The integral becomes

(1/2) ∫ u^(−3/2) du = −u^(−1/2), taken from u = d² to u = R²+d²,

which equals 1/d − 1/√(R²+d²). Therefore

Q(R) = −q [1 − d/√(R²+d²)].

As R grows without limit, Q tends to −q. The total induced charge is thus −q, and half of it is −q/2.

*The radius.* Set Q(R) = −q/2:

1 − d/√(R²+d²) = 1/2,

√(R²+d²) = 2d,

R² = 4d² − d² = 3d²,

**R = √3 d ≈ 1.732 d.**

Because Q(R)/(−q) rises steadily with R, there is one such disc.

*A geometrical reading.* Let α be the angle at the charge q between the perpendicular and a straight line to the rim of the disc. Then cos α = d/√(R²+d²), and the share of the induced charge in the disc is 1 − cos α. The disc fills a solid angle 2π(1 − cos α) as seen from q, so the share is this solid angle divided by 2π. Half the charge corresponds to cos α = 1/2, or α = 60°, and tan 60° = √3. The actual field lines are curved. The straight cone works because the normal field at the face is twice that of the bare charge at every ρ, as the two equal terms in ∂V/∂z show.

*The role of the dielectric.* The dielectric carries bound charge of density −(ε−ε₀)E_z where it touches the metal. Added to the free charge εE_z, this leaves a net density ε₀E_z = σ/ε_r. The net charge is smaller by a constant factor, and its half-radius is the same.

**Comparison of the estimate with the exact result**

The scaling law R = C d is exact for this model, and the estimate of C is too small by the factor √3. The disc of radius d really holds

1 − 1/√2 = 0.293

of the charge, not one half. At its rim the density has already dropped to 2^(−3/2), or about 35%, of the central value.

The origin of the error is visible in the exact share. For R much smaller than d,

1 − (1 + R²/d²)^(−1/2) ≈ R²/(2d²),

which is the uniform-density law used in the estimate. The estimate extends a small-disc law to a disc that is not small.

The opposite limit supplies a second estimate. For R much larger than d the charge outside the disc is a fraction d/√(R²+d²) ≈ d/R. Setting d/R = 1/2 gives R = 2d. This is too large, because d/√(R²+d²) is smaller than d/R at any finite R. The two limits together enclose the answer:

d < √3 d < 2d.

The slow 1/R fall of the outer charge also matters for other shares. To hold a share f we need √(R²+d²) = d/(1−f), so

R_f = d √[1/(1−f)² − 1].

For f = 0.9 this is √99 d = 9.95 d. Going from half the charge to nine tenths enlarges the radius almost sixfold. The half-charge disc marks the size of the dense centre, and does not mark an edge beyond which the charge is negligible.

**A donor near a Ga2O3 contact**

An ionised donor stays in place, so a static calculation with the static permittivity suits it. With d = 5 nm,

R = 1.732 × 5 nm = 8.66 nm,

and in this ideal model the 90% disc has a radius of about 50 nm. The central density has the size

e/(2πd²) = 1.602×10⁻¹⁹ C / [2π (5×10⁻⁷ cm)²] = 0.102 μC/cm².

With ε_r = 11, a rough value for Ga2O3, the donor's field at that point is this density divided by ε, or about 0.1 MV/cm. Half an electron's charge in the disc is a mean displacement of the metal's electrons, not a countable particle.

The other parameters of the contact are a donor density N = 10¹⁷ cm⁻³, a band bending V_b = 1 V and a temperature of 300 K. They are round numbers chosen for illustration. The corrections below are taken one at a time, with all else held fixed.

*Screening inside the metal.* In a real metal the field penetrates a short distance. Let a uniform applied potential decay as exp(z/λ) inside it, with λ = 0.05 nm, a rough value for a good metal. In this linear model the screening charge density is −ε₀V/λ². Resolve V into waves along the face with wave number k. Inside the metal the amplitude is A exp(κz), with κ² = k² + 1/λ². Between the face and the donor it is

B [exp(kz) + r exp(−kz)], where B = q exp(−kd)/(2εk).

The first term is the wave of the bare charge and the second is the reflected wave. Continuity of V and of the normal displacement at z = 0 require

B(1 + r) = A and εkB(1 − r) = ε₀κA.

Multiply the first equation by εk and add the second. This gives 2εkB = (εk + ε₀κ)A, so A = q exp(−kd)/(εk + ε₀κ). Integrating the screening charge over depth gives −ε₀A/(λ²κ), which is −q times

f(k) = exp(−kd) / [λ²κ(ε_r k + κ)].

For an ideal metal, λ → 0 and f = exp(−kd). For kλ much smaller than 1, κ ≈ 1/λ and f ≈ exp(−kd)/(1 + ε_r kλ). If ε_r kλ is small too, this is close to exp[−k(d + ε_r λ)]. The charge then acts as if its distance were

d + ε_r λ = 5 + 11 × 0.05 = 5.55 nm,

which gives R ≈ √3 × 5.55 = 9.61 nm. The full f(k) can be turned back into a disc charge. Averaged over directions along the face, a wave of number k varies as the Bessel function J₀(kρ), and the waves between k and k + dk carry the weight k dk/(2π). The induced density is therefore −q ∫₀^∞ f(k) J₀(kρ) k dk/(2π). The integral of J₀(kρ) over the disc is 2πR J₁(kR)/k, so the share is

∫₀^∞ R J₁(kR) f(k) dk.

Numerical integration and root finding give R = 9.58 nm, which is about 11% above the ideal value. The penetration is a hundredth of d, but the permittivity multiplies it by 11. The change grows almost in proportion to the rough value taken for λ: it is about 6.5% for λ = 0.03 nm and about 21% for λ = 0.1 nm. Because λ is shorter than the spacing of atoms, and the bulk permittivity is assumed right up to the face, this is a measure of size and not a precise prediction. Even the sign is uncertain. The model stops the metal's electrons at the face, whereas at a real surface they spill out a little, which moves the induced charge towards the donor and makes R smaller.

*Direction-dependent permittivity.* The permittivity of Ga2O3 varies with direction, roughly between 10 and 12. Model it by a value ε_p along the face and ε_n normal to it. The new coordinate Z = z√(ε_p/ε_n) turns ε_n ∂²/∂z² into ε_p ∂²/∂Z². The problem is then isotropic, with the charge at Z = d√(ε_p/ε_n), and lengths along the face are unchanged. Hence

R = √3 d √(ε_p/ε_n).

With 12 along the face and 10 normal to it, R = 9.49 nm; with the values exchanged, R = 7.91 nm. These are changes of about +10% and −9%. They overstate the effect in the crystal, which has three different principal values, so that the two directions along a face do not both take an extreme value. With principal values 10, 11 and 12 taken in turn as the normal, the changes in R are about +7%, 0% and −6.5%. The monoclinic crystal can also have its principal axes tilted to the face, which this model omits.

*The far edge of the depletion layer.* The semiconductor is empty of mobile electrons to a depth W. The field of its donors falls linearly from eNW/ε at the metal to zero at W, so V_b = eNW²/(2ε) and

W = √[2εV_b/(eN)] = 110 nm.

Treat the conducting material beyond W as a second grounded plane. To find how the induced charge divides, spread q over a uniform sheet at z = d. The potential rise to the sheet is the same from both planes, so the charge on the metal times d equals the charge on the far plane times W − d. The far plane therefore takes the share d/W = 5/110 = 4.5%. By superposition the same division holds for each point of the sheet, and so for the donor.

Summing the images in the two planes gives 8.16 nm for the disc with half of the charge that remains on the metal, about 6% below 8.66 nm. The radius drops because the total to be halved is smaller; the charge inside the original 8.66 nm disc hardly changes. Wider discs are affected more: 90% of the charge that remains on the metal lies within about 36 nm, instead of 50 nm. The edge is not sharp: its softness is set by the Debye length √(εk_BT/(e²N)), where k_B is Boltzmann's constant and T the temperature. This is 12.5 nm here, well below W.

*The other donors.* Potentials add, so with both planes held in place other fixed donors do not alter the charge distribution induced by this one. They affect it only by setting the width W. The metal also carries a background charge, due to the other donors and the band bending together. Averaged over donor positions, the field at the face is eNW/ε, so by Gauss's law this background has the size eNW per unit area, and within the 8.66 nm disc this amounts to

NW · πR² ≈ 2.6 electron charges.

The donor's own half charge is thus a local addition to a larger background, and R does not describe the total charge found in the disc.

Of the effects estimated so far, the one that changes the radius most at the chosen donor density and λ = 0.05 nm is the screening inside the metal, worth about 10%, though its size and sign are uncertain. The anisotropy of the dielectric, up to about 7% depending on the face, and the far edge, about 6%, are of similar size to each other. The order depends on the doping: at N = 10¹⁸ cm⁻³ and the same band bending, W is only 35 nm and the far edge lowers R by about 17%. A thin interface layer can matter more. Suppose that the 0.5 nm next to an ideal metal, out of the 5 nm, has a relative permittivity of 4. For fields that vary slowly along the face it counts as 0.5 × 11/4 ≈ 1.4 nm of Ga2O3. The effective distance is then about 5.9 nm and R is about 10 nm, more than 15% above the ideal value. The mean depletion field at the metal is about 0.18 MV/cm. Even with the donor's own peak field of about 0.1 MV/cm added, this average is far below the breakdown field of Ga2O3, which is at least a few MV/cm, so breakdown does not limit the example. Very close to a single donor the local field is larger. Roughness is not included. The continuum description itself fails when d approaches the spacing of atoms, and the shift ε_r λ then ceases to be a small correction.
